# Dipolar T1 and T2 of two like spins: verification in Python

```python
"""Dipolar relaxation of two like spins 1/2 at fixed distance r.

Result under test, with b = (mu0/4pi) gamma^2 hbar / r^3 in rad/s and
j_m = tau / (1 + (m omega0 tau)^2):
    1/T1 = (3/10) b^2 (j_1 + 4 j_2)
    1/T2 = (3/20) b^2 (3 j_0 + 5 j_1 + 2 j_2)
At fixed omega0, T1 is smallest at omega0 tau = 0.616; T2 has no minimum.
tau: rank-2 orientational correlation time; omega0: Larmor angular frequency.
The independent road is a stochastic Liouville equation in which the pair
axis jumps to random directions at rate 1/tau, solved without expansion in b.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import minimize_scalar
from pyscf import gto, scf, mp


def rates(b, omega0, tau):
    """Derived formulas: returns 1/T1 and 1/T2."""
    j0, j1, j2 = [tau / (1 + (m * omega0 * tau) ** 2) for m in range(3)]
    return 0.3 * b**2 * (j1 + 4 * j2), 0.15 * b**2 * (3 * j0 + 5 * j1 + 2 * j2)


# ---------- spin operators of the pair ----------
sx = np.array([[0, 1], [1, 0]], complex) / 2
sy = np.array([[0, -1j], [1j, 0]]) / 2
sz = np.diag([0.5, -0.5]).astype(complex)
one2 = np.eye(2)
spin1 = [np.kron(s, one2) for s in (sx, sy, sz)]
spin2 = [np.kron(one2, s) for s in (sx, sy, sz)]
Iz = spin1[2] + spin2[2]
Iplus = spin1[0] + spin2[0] + 1j * (spin1[1] + spin2[1])
scalar = sum(p @ q for p, q in zip(spin1, spin2))
up1, up2 = spin1[0] + 1j * spin1[1], spin2[0] + 1j * spin2[1]
dn1, dn2 = up1.conj().T, up2.conj().T
T = {0: (3 * spin1[2] @ spin2[2] - scalar) / np.sqrt(6),
     1: -(spin1[2] @ up2 + up1 @ spin2[2]) / 2,
     -1: (spin1[2] @ dn2 + dn1 @ spin2[2]) / 2,
     2: up1 @ up2 / 2,
     -2: dn1 @ dn2 / 2}


def dipolar(n):
    """Cartesian dipolar Hamiltonian divided by hbar*b, pair axis n."""
    a1 = sum(c * s for c, s in zip(n, spin1))
    a2 = sum(c * s for c, s in zip(n, spin2))
    return scalar - 3 * a1 @ a2


def harmonics(theta, phi):
    """C_2m = sqrt(4 pi/5) Y_2m for m = -2..2."""
    s, c = np.sin(theta), np.cos(theta)
    c1 = -np.sqrt(1.5) * s * c * np.exp(1j * phi)
    c2 = np.sqrt(3 / 8) * s**2 * np.exp(2j * phi)
    return np.array([np.conj(c2), -np.conj(c1), (3 * c**2 - 1) / 2, c1, c2])


# ---------- orientation quadrature ----------
nodes, node_weights = np.polynomial.legendre.leggauss(6)
phis = 2 * np.pi * np.arange(10) / 10
angles = [(np.arccos(u), p) for u in nodes for p in phis]
weights = np.array([w / 20 for w in node_weights for _ in phis])
axes = [(np.sin(t) * np.cos(p), np.sin(t) * np.sin(p), np.cos(t))
        for t, p in angles]

# Tensor form of the Hamiltonian against its Cartesian definition
for (t, p), n in zip(angles, axes):
    c = harmonics(t, p)
    tensor_form = -np.sqrt(6) * sum(np.conj(c[m + 2]) * T[m] for m in T)
    assert np.allclose(tensor_form, dipolar(n), atol=1e-12)

# Orientational averages: <C_m* C_m'> = delta/5
cvals = np.array([harmonics(t, p) for t, p in angles])
overlap = np.einsum('k,ki,kj->ij', weights, cvals.conj(), cvals)
assert np.allclose(overlap, np.eye(5) / 5, atol=1e-12)

# Rotational diffusion: angular Laplacian has eigenvalue -6 on each C_2m
th, ph = sp.symbols('theta phi', real=True)
for m, g in ((0, 3 * sp.cos(th)**2 - 1), (1, sp.sin(th) * sp.cos(th)),
             (2, sp.sin(th)**2)):
    y = g * sp.exp(sp.I * m * ph)
    lap = (sp.diff(sp.sin(th) * sp.diff(y, th), th) / sp.sin(th)
           + sp.diff(y, ph, 2) / sp.sin(th)**2)
    residue = sp.lambdify((th, ph), lap + 6 * y, 'numpy')
    assert all(abs(residue(a, 0.7)) < 1e-11 for a in (0.4, 1.1, 2.3))

# Commutators and traces used for the rates
for m in T:
    assert np.isclose(np.trace(T[m].conj().T @ T[m]), 0.25)
    assert np.allclose(Iz @ T[m] - T[m] @ Iz, m * T[m])
    raised = np.sqrt(6 - m * (m + 1)) * T[m + 1] if m < 2 else 0 * Iz
    assert np.allclose(Iplus @ T[m] - T[m] @ Iplus, raised)


# ---------- stochastic Liouville equation ----------
def commutator_matrix(h):
    return np.kron(h, np.eye(4)) - np.kron(np.eye(4), h.T)


L_dip = np.array([commutator_matrix(dipolar(n)) for n in axes])
L_zee = commutator_matrix(Iz)


def liouville_rate(operator, order, b, omega0, tau):
    """Decay rate of an operator of given coherence order, and the relative
    size of whatever the relaxation turns it into besides itself."""
    s = -1j * order * omega0
    matrices = ((s + 1 / tau) * np.eye(16)
                + 1j * (omega0 * L_zee + b * L_dip))
    mean_resolvent = np.einsum('k,kij->ij', weights, np.linalg.inv(matrices))
    generator = np.linalg.inv(mean_resolvent) - (s + 1 / tau) * np.eye(16)
    q = operator.reshape(-1)
    image = generator @ q
    value = np.vdot(q, image) / np.vdot(q, q)
    leak = np.linalg.norm(image - value * q) / np.linalg.norm(q)
    return value.real, leak / abs(value.real)


worst_rate, worst_leak = 0.0, 0.0
for x in (0.00628, 0.2, 0.616, 1.0, 3.0):
    formula = rates(3e-4, x, 1.0)
    for (op, order), expected in zip(((Iz, 0), (Iplus, 1)), formula):
        value, leak = liouville_rate(op, order, 3e-4, x, 1.0)
        worst_rate = max(worst_rate, abs(value / expected - 1))
        worst_leak = max(worst_leak, leak)
assert worst_rate < 1e-4      # round-off in small rates plus order (b tau)^2
assert worst_leak < 1e-2      # higher-order mixing, of order b tau

# ---------- position of the T1 minimum ----------
u = sp.symbols('u', positive=True)
xs = sp.symbols('x', positive=True)
slope = sp.diff(xs / (1 + xs**2) + 4 * xs / (1 + 4 * xs**2), xs)
cubic = 32 * u**3 + 20 * u**2 + u - 5
numerator = sp.together(slope * (1 + xs**2)**2 * (1 + 4 * xs**2)**2)
assert sp.simplify(numerator + cubic.subs(u, xs**2)) == 0
roots = np.roots([32, 20, 1, -5])
positive = [r.real for r in roots if abs(r.imag) < 1e-10 and r.real > 0]
assert len(positive) == 1
x_min = np.sqrt(positive[0])
f_min = x_min / (1 + x_min**2) + 4 * x_min / (1 + 4 * x_min**2)
search = minimize_scalar(
    lambda tau: -liouville_rate(Iz, 0, 2e-3, 1.0, tau)[0] / 4e-6,
    bounds=(0.2, 2.0), method='bounded', options={'xatol': 1e-5})
assert abs(search.x - x_min) < 5e-4
assert abs(x_min - 0.616) < 5e-4

# T2 falls steadily as tau grows
t2_rates = [liouville_rate(Iplus, 1, 1e-3, 1.0, tau)[0]
            for tau in np.geomspace(0.05, 20, 25)]
assert np.all(np.diff(t2_rates) > 0)

# Limits of fast and slow tumbling, from the Liouville equation
fast = [liouville_rate(op, k, 1e-3, 0.01, 1.0)[0] for op, k in
        ((Iz, 0), (Iplus, 1))]
assert np.allclose(np.array(fast) / 1e-6, 1.5, rtol=1e-3)
slow1 = liouville_rate(Iz, 0, 1e-3, 20.0, 1.0)[0]
slow2 = liouville_rate(Iplus, 1, 1e-3, 20.0, 1.0)[0]
assert abs(slow1 / (0.6e-6 / 400) - 1) < 1e-2
assert abs(slow2 / 0.45e-6 - 1) < 1e-2


# ---------- water geometry, MP2/cc-pVTZ ----------
def water_mp2(r_oh, angle_deg):
    half = np.radians(angle_deg) / 2
    y, z = r_oh * np.sin(half), r_oh * np.cos(half)
    mol = gto.M(atom=[['O', (0, 0, 0)], ['H', (0, y, z)], ['H', (0, -y, z)]],
                basis='cc-pvtz', unit='Angstrom', verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    pt = mp.MP2(mf)
    pt.kernel()
    return pt


geometry = np.array([0.96, 104.0])
steps = np.array([0.005, 1.0])
for _ in range(3):
    e0 = water_mp2(*geometry).e_tot
    shift = np.zeros(2)
    for k in range(2):
        d = np.zeros(2)
        d[k] = steps[k]
        ep = water_mp2(*(geometry + d)).e_tot
        em = water_mp2(*(geometry - d)).e_tot
        shift[k] = -steps[k] * (ep - em) / (2 * (ep + em - 2 * e0))
    geometry = geometry + shift
final = water_mp2(*geometry)
force = np.abs(final.nuc_grad_method().kernel()).max()
assert force < 3e-4           # finite-difference error of the search
r_oh, angle = geometry
r_hh = 2 * r_oh * np.sin(np.radians(angle) / 2)

# ---------- worked example ----------
gamma = const.value('proton gyromag. ratio')
b = const.mu_0 / (4 * np.pi) * gamma**2 * const.hbar / (r_hh * 1e-10)**3
nu0, tau_w = 400e6, 2.5e-12
omega0 = 2 * np.pi * nu0
R1, R2 = rates(b, omega0, tau_w)
tau_min = x_min / omega0
R1m, R2m = rates(b, omega0, tau_min)

print("Tests")
print(f"largest relative rate deviation: {worst_rate:.1e}")
print(f"largest relative mixing into other operators: {worst_leak:.1e}")
print(f"minimum from Liouville equation, omega0*tau: {search.x:.4f}")
print("T1 minimum")
print(f"positive root u: {positive[0]:.5f}")
print(f"omega0*tau at minimum: {x_min:.4f}")
print(f"f at minimum: {f_min:.4f}")
print("Water, MP2/cc-pVTZ")
print(f"O-H distance: {r_oh:.4f} angstrom")
print(f"H-O-H angle: {angle:.2f} degrees")
print(f"H-H distance: {r_hh:.4f} angstrom")
print(f"largest gradient component: {force:.1e} hartree/bohr")
print("Inputs")
print(f"proton gamma: {gamma:.5e} rad/(s T)")
print(f"proton frequency: {nu0/1e6:.0f} MHz")
print(f"field: {omega0/gamma:.3f} T")
print(f"omega0: {omega0:.4e} rad/s")
print(f"correlation time: {tau_w*1e12:.1f} ps")
print("Intramolecular relaxation of water")
print(f"b: {b:.4e} rad/s")
print(f"b/(2 pi): {b/(2*np.pi)/1e3:.2f} kHz")
print(f"b^2: {b**2:.4e} s^-2")
print(f"omega0*tau: {omega0*tau_w:.5f}")
print(f"b*tau: {b*tau_w:.2e}")
print(f"1/T1: {R1:.4f} s^-1")
print(f"1/T2: {R2:.4f} s^-1")
print(f"T1: {1/R1:.3f} s")
print(f"T2: {1/R2:.3f} s")
print(f"T1/T2 - 1: {R2/R1-1:.2e}")
print(f"T1 change if r grows by 1 percent: {100*(1.01**6-1):.1f} percent")
print("Same pair at its T1 minimum, 400 MHz")
print(f"correlation time: {tau_min*1e9:.4f} ns")
print(f"b*tau: {b*tau_min:.2e}")
print(f"T1: {1e3/R1m:.1f} ms")
print(f"T2: {1e3/R2m:.1f} ms")
print(f"T1/T2: {R2m/R1m:.3f}")
print("Same pair, other correlation times, 400 MHz")
for tau in (25e-12, 2.5e-9, 25e-9):
    a1, a2 = rates(b, omega0, tau)
    print(f"tau {tau*1e9:.3f} ns: T1 {1e3/a1:.1f} ms, T2 {1e3/a2:.3f} ms")
print("all tests passed")
```

It prints:

```
Tests
largest relative rate deviation: 7.1e-08
largest relative mixing into other operators: 1.5e-04
minimum from Liouville equation, omega0*tau: 0.6158
T1 minimum
positive root u: 0.37920
omega0*tau at minimum: 0.6158
f at minimum: 1.4252
Water, MP2/cc-pVTZ
O-H distance: 0.9576 angstrom
H-O-H angle: 103.66 degrees
H-H distance: 1.5056 angstrom
largest gradient component: 2.9e-05 hartree/bohr
Inputs
proton gamma: 2.67522e+08 rad/(s T)
proton frequency: 400 MHz
field: 9.395 T
omega0: 2.5133e+09 rad/s
correlation time: 2.5 ps
Intramolecular relaxation of water
b: 2.2113e+05 rad/s
b/(2 pi): 35.19 kHz
b^2: 4.8898e+10 s^-2
omega0*tau: 0.00628
b*tau: 5.53e-07
1/T1: 0.1833 s^-1
1/T2: 0.1834 s^-1
T1: 5.454 s
T2: 5.454 s
T1/T2 - 1: 8.29e-05
T1 change if r grows by 1 percent: 6.2 percent
Same pair at its T1 minimum, 400 MHz
correlation time: 0.2450 ns
b*tau: 5.42e-05
T1: 120.2 ms
T2: 75.0 ms
T1/T2: 1.603
Same pair, other correlation times, 400 MHz
tau 0.025 ns: T1 552.7 ms, T2 548.133 ms
tau 2.500 ns: T1 546.7 ms, T2 17.389 ms
tau 25.000 ns: T1 5383.3 ms, T2 1.817 ms
all tests passed
```
